\section*{Appendix: KPZ phase dynamics of a driven polariton condensate}

\subsection*{1. Premises}

Consider a polariton condensate in one transverse mode of a long wire, with field $\psi(x,t)$, mass $m>0$ and repulsive interaction constant $g>0$. The pumped reservoir is taken to follow the field instantaneously, so that it enters as a saturable gain:
\begin{equation}
\partial_t\psi=\frac i2\frac{\hbar}{m}\partial_x^2\psi-\frac{ig}{\hbar}|\psi|^2\psi+\frac12\left(p-R|\psi|^2\right)\psi+\zeta .
\label{field}
\end{equation}
Here $p>0$ is the net gain rate at zero density and $R>0$ is the saturation constant. The noise is complex, white and Gaussian, with $\langle\zeta\zeta\rangle=0$ and
\begin{equation}
\langle\zeta(x,t)\zeta^*(x',t')\rangle=s\,\delta(x-x')\delta(t-t').
\end{equation}
Its real and imaginary parts are independent, each of strength $s/2$. Without noise the uniform density is $n_0=p/R$. Define
\begin{equation}
\Gamma=Rn_0,\qquad c_s^2=\frac{gn_0}{m}.
\end{equation}
A uniform density deviation obeys $\partial_t\delta n=-\Gamma\delta n$ to first order, so $\Gamma$ is the density relaxation rate. Further premises are small density fluctuations, slow variation in space and time, and no phase slips.

\subsection*{2. Elimination of the density}

Write $\psi=\sqrt n\,e^{i\theta}$. The second derivative is
\begin{equation}
e^{-i\theta}\partial_x^2\psi=\partial_x^2\sqrt n-\sqrt n(\partial_x\theta)^2+i\left[\sqrt n\,\partial_x^2\theta+2(\partial_x\sqrt n)\partial_x\theta\right].
\end{equation}
Multiply Eq.~(\ref{field}) by $e^{-i\theta}$ and set $e^{-i\theta}\zeta=\zeta_r+i\zeta_i$, which has the same statistics as $\zeta$. With the noise amplitude kept to leading order, the real and imaginary parts give
\begin{align}
\partial_t n&=-\frac{\hbar}{m}\partial_x(n\partial_x\theta)+(p-Rn)n+2\sqrt{n_0}\,\zeta_r,\\
\partial_t\theta&=\frac12\frac{\hbar}{m}\left[\frac{\partial_x^2\sqrt n}{\sqrt n}-(\partial_x\theta)^2\right]-\frac{gn}{\hbar}+\frac{\zeta_i}{\sqrt{n_0}} .
\label{phase}
\end{align}

Put $n=n_0+\delta n$. For times long compared with $1/\Gamma$, $\partial_t\delta n$ is dropped against $\Gamma\delta n$, and to leading order in gradients
\begin{equation}
\delta n=-\frac{\hbar}{mR}\partial_x^2\theta+\frac{2\zeta_r}{R\sqrt{n_0}} .
\end{equation}
Insert this in Eq.~(\ref{phase}). The term with $\partial_x^2\sqrt n$ then carries four derivatives of $\theta$, or two derivatives of noise, and is dropped. The constant rate $-gn_0/\hbar$ is removed by $\theta\to\theta-gn_0t/\hbar$. What remains is the Kardar--Parisi--Zhang (KPZ) equation
\begin{equation}
\partial_t\theta=D\,\partial_x^2\theta+\frac{\lambda}{2}(\partial_x\theta)^2+\eta,\qquad
D=\frac{g}{mR}=\frac{c_s^2}{\Gamma},\qquad \lambda=-\frac{\hbar}{m}.
\label{kpz}
\end{equation}
The noise is $\eta=[\zeta_i-2(g/\hbar R)\zeta_r]/\sqrt{n_0}$, hence
\begin{equation}
\langle\eta\eta'\rangle=2\Delta\,\delta(x-x')\delta(t-t'),\qquad
\Delta=\frac{s}{4n_0}\left[1+4\left(\frac{g}{\hbar R}\right)^2\right].
\end{equation}

Two checks use the noiseless field equation. The plane wave $\sqrt{n_0}\,e^{iqx-i\omega t}$ solves it with $\omega=gn_0/\hbar+\frac12\hbar q^2/m$, which confirms $\lambda=-\hbar/m$. Linear perturbations proportional to $e^{\sigma t+ikx}$ obey, with $\epsilon_k=\frac12\hbar k^2/m$,
\begin{equation}
\sigma^2+\Gamma\sigma+\epsilon_k\left(\epsilon_k+\frac{2gn_0}{\hbar}\right)=0 ,
\label{roots}
\end{equation}
and the slow root tends to $-(c_s^2/\Gamma)k^2$ as $k\to0$, which confirms $D$.

\subsection*{3. Stationary state in one dimension}

Regularise Eq.~(\ref{kpz}) on a ring of spacing $a$ with slopes $v_j=(\theta_{j+1}-\theta_j)/a$. Choose the nonlinear part of $\partial_tv_j$ as
\begin{equation}
N_j=\frac{\lambda}{6a}\left(v_{j+1}^2+v_{j+1}v_j-v_jv_{j-1}-v_{j-1}^2\right),
\end{equation}
which tends to $\lambda v\,\partial_xv$ for smooth $v$. Shifting the summation index shows that
\begin{equation}
\sum_jv_jN_j=0,\qquad \sum_j\frac{\partial N_j}{\partial v_j}=0 .
\end{equation}
Consider the density $P\propto\exp(-\frac12\sum_jv_j^2/S)$. The nonlinear drift contributes to its Fokker--Planck equation
\begin{equation}
-\sum_j\frac{\partial(N_jP)}{\partial v_j}=-P\sum_j\frac{\partial N_j}{\partial v_j}+\frac PS\sum_jv_jN_j=0 .
\end{equation}
Let $B$ be the forward difference matrix, with $(Bv)_j=v_{j+1}-v_j$. The linear drift matrix is $-(D/a^2)BB^T$ and the noise covariance is $(2\Delta/a^3)BB^T$. Stationarity of the covariance $S\,\mathbf 1$ requires
\begin{equation}
-\frac{2DS}{a^2}BB^T+\frac{2\Delta}{a^3}BB^T=0\quad\Rightarrow\quad S=\frac{\Delta}{Da}.
\end{equation}
Thus $P$ is stationary with the nonlinearity included. On a long ring, summing $|x|/a$ independent steps of variance $a^2S$ gives
\begin{equation}
\left\langle[\theta(x)-\theta(0)]^2\right\rangle=A|x|,\qquad A=\frac{\Delta}{D}.
\end{equation}
With density fluctuations neglected in the prefactor, the equal-time coherence is $|g_1(x)|=e^{-A|x|/2}$, because the increment is Gaussian.

\subsection*{4. Temporal coherence in one dimension}

Let $\kappa_2(t)$ be the variance of $\theta(x,t)-\theta(x,0)$ in the stationary state, and let
\begin{equation}
\tau=\frac{2}{|\lambda|A^2}.
\end{equation}
By the Baik--Rains limit theorem for the stationary KPZ equation, the centred phase increment divided by $(t/\tau)^{1/3}$ converges in law, up to the sign set by $\lambda$, to the Baik--Rains distribution. Assume that its moments up to the fourth converge as well. With $C$ the variance of that distribution,
\begin{equation}
\kappa_2(t)\to C\,(t/\tau)^{2/3}.
\label{var}
\end{equation}
The power agrees with a count of units. If phase is given a unit of its own, $|\lambda|A^2t$ has the unit of phase cubed, so a variance built from $\lambda$, $A$ and $t$ scales as $t^{2/3}$.

The start of this regime follows from comparison with $\lambda=0$, where
\begin{equation}
\kappa_2(t)=\frac A\pi\int_{-\infty}^{\infty}\frac{1-e^{-Dk^2t}}{k^2}\,dk=2\sqrt{\frac{Dt}{\pi}}\,A .
\end{equation}
Equating this to $(t/\tau)^{2/3}$, with $C$ left out, defines the crossover time
\begin{equation}
t_\times=\tau^4\left(\frac{4DA^2}{\pi}\right)^3.
\end{equation}

For the coherence, expand in cumulants:
\begin{equation}
\ln|g_1(t)|=\ln\left|\left\langle e^{i[\theta(t)-\theta(0)]}\right\rangle\right|=-\frac{\kappa_2}{2}+\frac{\kappa_4}{24}-\dots
\end{equation}
With the excess kurtosis $Q=\kappa_4/\kappa_2^2$, the second term is smaller than the first by the factor $|Q|\kappa_2/12$. For $t\gg t_\times$, and as long as the cumulants beyond the second are small in this sum,
\begin{equation}
|g_1(t)|\simeq\exp\left[-\frac C2\left(\frac t\tau\right)^{2/3}\right].
\label{g1}
\end{equation}
This is the form $e^{-\mathcal A t^{2/3}}$ with $\mathcal A=C/(2\tau^{2/3})$. At larger $\kappa_2$ the variance law (\ref{var}) remains, but the truncation leading to Eq.~(\ref{g1}) is no longer justified.

\subsection*{5. Two dimensions}

With masses $m_x,m_y$ the same elimination gives $D_i=g/(m_iR)$ and $\lambda_i=-\hbar/m_i$. Stability, $D_i>0$, then implies $\lambda_x\lambda_y>0$. Opposite signs need further terms in the field equation, so $D_i>0$ and $\lambda_i\neq0$ are now treated as free coefficients. Define
\begin{equation}
\alpha_i=\frac{\lambda_i}{D_i},\qquad w=\frac{\Delta}{\sqrt{D_xD_y}},\qquad U=w\alpha_x\alpha_y .
\end{equation}
Rescaling $x_i\to\sqrt{D_i}\,x_i$ makes the diffusion constant unity, the nonlinear coefficients $\alpha_i$ and the noise strength $w$. Integrate out modes in a thin momentum shell of logarithmic width $d\ell$, to one loop. Write $[u,v]=\sum_i\alpha_iu_iv_i$. A slow mode $k$ mixes with fast modes, and the fast response fed back into the nonlinear term changes its damping by
\begin{equation}
\delta(k^2)=w\int\frac{d^2q}{(2\pi)^2}\,\frac{[q_+,q_-]\,[k,q_+]}{q_+^2\,(q_+^2+q_-^2)},\qquad q_\pm=\frac k2\pm q ,
\end{equation}
with $q$ in the shell. The factor $w/q_+^2$ is the equal-time correlation, and $1/(q_+^2+q_-^2)$ is the time integral of correlation times response. Expanding to order $k^2$ with $k$ along $x$, and $q$ at angle $\varphi$, gives
\begin{equation}
\frac{d\ln D_x}{d\ell}=-\frac{w\alpha_x}{2}\int_0^{2\pi}\frac{d\varphi}{(2\pi)^2}\,M\left(\frac12-\cos^2\varphi\right)=\frac{w\alpha_x(\alpha_x-\alpha_y)}{32\pi},
\end{equation}
where $M=\alpha_x\cos^2\varphi+\alpha_y\sin^2\varphi$. Exchanging $x$ and $y$ gives $D_y$. The nonlinear term also acts as noise on slow modes. Its zero-frequency correlation contains $\int d\omega/[2\pi(\omega^2+q^4)^2]=1/(4q^6)$ and yields
\begin{equation}
\frac{d\ln\Delta}{d\ell}=\frac w4\int_0^{2\pi}\frac{d\varphi}{(2\pi)^2}M^2=\frac{w(3\alpha_x^2+2\alpha_x\alpha_y+3\alpha_y^2)}{64\pi}.
\end{equation}
The coefficients $\lambda_i$ do not flow. The equation keeps its form under $\theta(x_i,t)\to\theta(x_i+\lambda_ib_it,t)+\sum_i(b_ix_i+\lambda_ib_i^2t/2)$, and this tilt symmetry ties $\lambda_i$ to the unrenormalised shift.

Combining the flows,
\begin{equation}
\frac{dU}{d\ell}=\frac{U^2}{8\pi},\qquad
\frac{dw}{d\ell}=\frac{w^2(\alpha_x+\alpha_y)^2}{32\pi}=\frac{J^2U^2}{32\pi},\qquad
J=\frac1{\alpha_x}+\frac1{\alpha_y},
\end{equation}
and $J$ is constant because the contributions of $D_x$ and $D_y$ cancel. The solution is $U=U_0/(1-U_0\ell/8\pi)$.

For a smooth phase with constant $w$, the phase variance is $(w/\pi)\ln r$ plus a constant, so $|g_1|\propto r^{-w/2\pi}$. Two cases follow at one loop.

\begin{itemize}
\item If $\lambda_x\lambda_y>0$, which includes the isotropic case, $U$ is marginally relevant. Both $U$ and $w$ grow without bound as $\ell\to8\pi/U_0$. No constant exponent exists, and algebraic order is lost.
\item If $\lambda_x\lambda_y<0$, $U\to0$ and $w$ tends to the finite value $w_0+J^2|U_0|/4$. Algebraic order is restored, within the premise of no vortices.
\end{itemize}

\subsection*{6. Illustration: a model of an etched CdTe wire}

All parameters here are assumed for a model wire: mass 5 × 10⁻⁵ electron masses, interaction constant 0.5 meV\,nm, density 100 per $\mu$m, relaxation rate $\Gamma=$ 1 ps$^{-1}$, noise strength $s=$ 1 ps$^{-1}$ and wire length 300 $\mu$m.

Equation~(\ref{kpz}) gives $D=$ 0.176 $\mu\mathrm{m}^2$/ps and $|\lambda|=$ 2.32 $\mu\mathrm{m}^2$/ps. The noise strength is $\Delta=$ 0.00256 $\mu$m/ps, so $A=$ 0.0145 $\mu$m$^{-1}$ and the equal-time coherence length, at which $|g_1|=e^{-1}$, is 138 $\mu$m. The time scales are $t_\times=$ 29.6 ps and $\tau=$ 4.08 ns.

At a delay of 1 ns, which exceeds both $1/\Gamma$ and $t_\times$, the length $(t/\tau)^{2/3}/A$ is 26.9 $\mu$m. It lies between $\frac12\hbar/(mc_s)=$ 2.76 $\mu$m and the wire length. At $k$ equal to its inverse, the slow root of Eq.~(\ref{roots}) differs from $-Dk^2$ by 1.1 percent. Equation~(\ref{g1}) then gives
\begin{equation}
-\ln|g_1|=\frac C2\left(\frac t\tau\right)^{2/3},\qquad \frac12\left(\frac t\tau\right)^{2/3}=\text{0.196} .
\end{equation}
The relative fourth-cumulant correction is 0.0326 times $C|Q|$. Within the range of Eq.~(\ref{g1}), an eightfold delay multiplies $-\ln|g_1|$ by four.